# Tunnelling Discharge of Uniform Traps: Inverse-Time Current and Logarithmic Front: verification in Python

```python
"""Discharge of uniformly filled traps by tunnelling to one electrode.
Result under test: with escape time tau(x) = tau0*exp(x/lam), the electron
current into the electrode is q*N*lam/t, the front is lam*ln(t/tau0), and the
terminal current is q*N*lam^2*(ln(t/tau0)+gamma)/(L*t).
x: depth (nm); N: filled trap density; lam: decay length of the rate;
d: trap layer thickness; L: electrical thickness of the whole stack in
units of trap-layer material. Currents are magnitudes per electrode area.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1

q = const.e
gamma = np.euler_gamma
trap_depth = 1.5          # eV below the conduction band
mass = 0.2                # tunnelling mass / electron mass
tau0 = 1e-13              # s
density = 1e-3            # nm^-3, equal to 1e18 cm^-3
d, d_block = 10.0, 8.0    # nm
eps_trap, eps_block, eps_optical = 20.0, 9.0, 4.0
metal_barrier = 2.0       # eV, electrode Fermi level to HfO2 band
block_offset = 0.8        # eV, Al2O3 band above HfO2 band
mismatch = 0.3            # V, possible work-function difference
eps0_nm = const.epsilon_0 * 1e-9          # F/nm
per_cm2 = 1e14                            # nm^-2 to cm^-2

wave_factor = np.sqrt(2 * mass * const.m_e * q) / const.hbar * 1e-9
kappa = wave_factor * np.sqrt(trap_depth)
lam = 1 / (2 * kappa)
tau_d = tau0 * np.exp(d / lam)
L = d + d_block * eps_trap / eps_block
qN = q * density * per_cm2                # C/cm^2 per nm of depth


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b, tol)


def particle_current(t):
    return qN * lam / t * (np.exp(-t / tau_d) - np.exp(-t / tau0))


def terminal_current(t):
    late, early = t / tau_d, t / tau0
    bracket = d / lam * np.exp(-late) - exp1(late) + exp1(early)
    return qN * lam**2 / (L * t) * bracket


def front(t):
    return lam * np.log(t / tau0)


def ein(z):
    return exp1(z) + np.log(z) + gamma


def emptied_depth(t):
    return lam * (ein(t / tau0) - ein(t / tau_d))


depth = np.linspace(0, d, 20001)
tau = tau0 * np.exp(depth / lam)

# The escape rate from the wave equation: complex energy of a delta-well
# trap at distance x from a metal whose band bottom lies 10 eV below the
# barrier top. Outgoing wave in the metal, decaying wave beyond the trap.
mp.mp.dps = 40


def resonance_rate(x):
    k0, well = mp.mpf(float(kappa)), mp.mpf(10 * float(wave_factor)**2)
    k = mp.mpc(k0)
    for _ in range(60):
        inside = mp.sqrt(well - k * k)
        reflect = (k + 1j * inside) / (k - 1j * inside)
        k = k0 * (1 + reflect * mp.exp(-2 * k * x))
    width_ev = 2 * mp.im(k * k) / float(wave_factor)**2
    return float(width_ev) * q / const.hbar


rate3, rate5 = resonance_rate(3), resonance_rate(5)
close(np.log(rate3 / rate5) / 2, 1 / lam, 1e-4)
tau0_elastic = np.exp(-5 / lam) / rate5

# Currents and emptied depth against direct sums over depth, including
# times at both ends of the inverse-time window.
for t in (2 * tau0, 1e-3, 1.0, 1e3, 0.3 * tau_d):
    emission = np.exp(-t / tau) / tau
    close(qN * simpson(emission, x=depth), particle_current(t), 1e-6)
    moment = simpson(emission * depth, x=depth) / L
    close(qN * moment, terminal_current(t), 1e-6)
    empty = simpson(-np.expm1(-t / tau), x=depth)
    close(empty, emptied_depth(t), 1e-6)
for t in (1e-3, 1.0, 1e3):
    emission = np.exp(-t / tau) / tau
    close(qN * simpson(emission, x=depth), qN * lam / t, 1e-6)
    empty = simpson(-np.expm1(-t / tau), x=depth)
    close(empty, front(t) + gamma * lam, 1e-6)


# Terminal current from electrostatics: solve Poisson's equation for the
# two-layer stack with both electrodes at zero potential.
def poisson(t, h=0.01):
    n_trap, n_block = round(d / h), round(d_block / h)
    link = np.r_[np.full(n_trap, eps_trap), np.full(n_block, eps_block)]
    x = h * np.arange(1, n_trap + n_block)
    filled = np.zeros(x.size)
    filled[:n_trap] = np.exp(-t / (tau0 * np.exp(x[:n_trap] / lam)))
    filled[n_trap - 1] *= 0.5             # half cell at the interface
    bands = np.zeros((3, x.size))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[:-1] + link[1:]
    bands[2, :-1] = -link[1:-1]
    source = -q * density * filled * h**2 / eps0_nm
    phi = solve_banded((1, 1), bands, source)
    far_charge = -eps_block * eps0_nm * phi[-1] / h * per_cm2
    return far_charge, -phi[0] / h        # C/cm^2, V/nm


for t in (1e-3, 1.0, 1e3):
    step = 0.005 * t
    change = poisson(t - step)[0] - poisson(t + step)[0]
    close(change / (2 * step), terminal_current(t), 2e-4)


# Front shape and advance, from roots of the occupancy itself.
def depth_at(level, t):
    def gap(x):
        return np.exp(-t / (tau0 * np.exp(x / lam))) - level
    return brentq(gap, 0, d, xtol=1e-12)


half = depth_at(0.5, 1.0)
width = depth_at(0.9, 1.0) - depth_at(0.1, 1.0)
advance = depth_at(0.5, 10.0) - half
close(half, front(1.0) - lam * np.log(np.log(2)), 1e-8)
close(width, lam * np.log(np.log(10) / np.log(10 / 9)), 1e-8)
close(advance, lam * np.log(10), 1e-8)


# Logarithmic slope of the terminal current, from depth sums.
def moment_current(t):
    return simpson(depth * np.exp(-t / tau) / tau, x=depth)


def measured_slope(t):
    ratio = moment_current(1.01 * t) / moment_current(t / 1.01)
    return np.log(ratio) / (2 * np.log(1.01))


for t in (1e-3, 1.0, 1e3):
    close(measured_slope(t), -1 + 1 / (np.log(t / tau0) + gamma), 1e-5)

# Total charge passed, integrated over the logarithm of time.
log_t = np.linspace(np.log(1e-5 * tau0), np.log(400 * tau_d), 100001)
times = np.exp(log_t)
total_p = simpson(particle_current(times) * times, x=log_t)
total_ext = simpson(terminal_current(times) * times, x=log_t)
close(total_p, qN * d, 1e-5)
close(total_ext, qN * d**2 / (2 * L), 1e-5)

# Finite filling time, with capture and escape times equal.
t_fill, t_read = 1.0, 10.0
partial = -np.expm1(-t_fill / tau) * np.exp(-t_read / tau) / tau
pulse_current = qN * simpson(partial, x=depth)
close(pulse_current, qN * lam * (1 / t_read - 1 / (t_read + t_fill)), 1e-6)
pulse_ratio = pulse_current / particle_current(t_read)

# Uniform spread of trap energies.
energies = np.linspace(trap_depth - 0.3, trap_depth + 0.3, 41)
currents = []
for energy in energies:
    tau_e = tau0 * np.exp(2 * wave_factor * np.sqrt(energy) * depth)
    currents.append(simpson(np.exp(-1 / tau_e) / tau_e, x=depth))
spread_mean = simpson(currents, x=energies) / 0.6
root_gap = np.sqrt(energies[-1]) - np.sqrt(energies[0])
mean_lam = root_gap / (wave_factor * 0.6)
close(spread_mean, mean_lam, 1e-6)


# Uniform field (V/nm); positive sign raises the trap end of the barrier.
def exponent(x, field):
    lowered = (trap_depth - field * x)**1.5
    return 4 * wave_factor / (3 * field) * (trap_depth**1.5 - lowered)


def with_field(field, t=1.0):
    target = np.log(t / tau0)
    x = brentq(lambda y: exponent(y, field) - target, 0.1, d)
    local_lam = 1 / (2 * wave_factor * np.sqrt(trap_depth - field * x))
    direct = quad(lambda s: 2 * wave_factor
                  * np.sqrt(trap_depth - field * s), 0, x)[0]
    close(direct, target, 1e-8)
    tau_f = tau0 * np.exp(exponent(depth, field))
    summed = simpson(np.exp(-t / tau_f) / tau_f, x=depth)
    close(summed, local_lam / t, 2e-3)    # lam varies across the front
    return x, summed * t / lam


x1 = front(1.0)
edge = x1 + gamma * lam
self_field = q * density / (eps_trap * eps0_nm) * (
    d - edge - (d**2 - edge**2) / (2 * L))
close(self_field, poisson(1.0)[1], 0.01)  # sharp edge replaces the profile
self_front, self_ratio = with_field(self_field)
bias_field = mismatch / L
plus_front, plus_ratio = with_field(bias_field)
minus_front, minus_ratio = with_field(-bias_field)
level_gap = metal_barrier - trap_depth
assert level_gap - bias_field * x1 > 0    # empty metal states remain

# Sizes of other neglected effects at one second.
image_start = q / (16 * np.pi * eps_optical * eps0_nm) / trap_depth
image_exponent = quad(lambda s: np.sqrt(1 - image_start / s) / lam,
                      image_start, x1)[0]
image_change = x1 / lam - image_exponent
kt = {T: const.k * T / q for T in (300, 358)}
thermal = {T: tau0 * np.exp(trap_depth / kt[T]) for T in kt}
block_time = tau0 * np.exp(2 * wave_factor * d_block
                           * np.sqrt(trap_depth + block_offset))
reachable = 2 * np.pi / 3 * x1**3 * density
ten_years = 10 * const.Julian_year
left = 1 - emptied_depth(ten_years) / d

print(f"trap depth {trap_depth} eV, mass {mass} m0, tau0 {tau0:.1e} s")
print(f"filled trap density {density * 1e21:.2e} cm^-3")
print(f"sheet density of filled traps {density * d * per_cm2:.2e} cm^-2")
print(f"HfO2 {d} nm, Al2O3 {d_block} nm")
print(f"relative permittivity: HfO2 {eps_trap}, Al2O3 {eps_block}")
print(f"electrical thickness L {L:.2f} nm")
print(f"kappa {kappa:.4f} nm^-1, lambda {lam:.4f} nm")
print(f"longest escape time tau_d {tau_d:.2e} s")
print(f"q N lambda {qN * lam:.3e} C/cm^2")
for t in (1e-3, 1.0, 1e3):
    print(f"t = {t:g} s: ln(t/tau0) {np.log(t / tau0):.3f}, "
          f"front {front(t):.3f} nm")
    print(f"  emptied depth {emptied_depth(t):.3f} nm")
    print(f"  electron current {particle_current(t):.3e} A/cm^2")
    print(f"  terminal current {terminal_current(t):.3e} A/cm^2")
    print(f"  terminal log slope {measured_slope(t):.4f}")
print(f"half-filled depth at 1 s {half:.3f} nm")
print(f"front width 10-90% {width:.3f} nm")
print(f"front advance per decade {advance:.3f} nm")
print(f"total electron charge {total_p * 1e6:.4f} uC/cm^2")
print(f"total terminal charge {total_ext * 1e6:.4f} uC/cm^2")
print(f"charge left after 10 years, tunnelling only {100 * left:.1f} %")
print(f"fill {t_fill:g} s, read {t_read:g} s: current / full-fill current "
      f"{pulse_ratio:.4f}")
print("Neglected effects, at t = 1 s unless stated:")
print(f"self-field {self_field * 10:.4f} MV/cm: front {self_front:.3f} nm, "
      f"electron current x {self_ratio:.4f}")
print(f"mismatch {mismatch} V gives field {bias_field * 10:.3f} MV/cm")
print(f"  helping: front {plus_front:.3f} nm, current x {plus_ratio:.4f}")
print(f"  opposing: front {minus_front:.3f} nm, current x {minus_ratio:.4f}")
print(f"trap above Fermi level: flat {level_gap:.2f} eV, "
      f"opposing field {level_gap - bias_field * x1:.3f} eV")
print(f"image force (optical permittivity {eps_optical}): time / "
      f"{np.exp(image_change):.2f}, front + {lam * image_change:.3f} nm")
print(f"energy spread +-0.3 eV: electron current x {mean_lam / lam:.4f}")
for other in (0.15, 0.3):
    print(f"mass {other} m0: front {x1 * np.sqrt(mass / other):.2f} nm")
print(f"elastic 1D trap model: tau0 {tau0_elastic:.2e} s, "
      f"front + {lam * np.log(tau0 / tau0_elastic):.2f} nm")
print(f"extra 1/x in rate: electron current x {1 / (1 + lam / x1):.3f}")
print(f"thermal emission time: 300 K {thermal[300]:.2e} s, "
      f"358 K {thermal[358]:.2e} s")
print(f"refilling factor at 358 K {np.exp(-level_gap / kt[358]):.1e}")
print(f"escape time through Al2O3 (offset {block_offset} eV) "
      f"{block_time:.1e} s")
print(f"emptied traps within hopping reach at front {reachable:.2f}")
print("finished without a failed check")
```

Running it gives:

```
trap depth 1.5 eV, mass 0.2 m0, tau0 1.0e-13 s
filled trap density 1.00e+18 cm^-3
sheet density of filled traps 1.00e+12 cm^-2
HfO2 10.0 nm, Al2O3 8.0 nm
relative permittivity: HfO2 20.0, Al2O3 9.0
electrical thickness L 27.78 nm
kappa 2.8061 nm^-1, lambda 0.1782 nm
longest escape time tau_d 2.36e+11 s
q N lambda 2.855e-09 C/cm^2
t = 0.001 s: ln(t/tau0) 23.026, front 4.103 nm
  emptied depth 4.206 nm
  electron current 2.855e-06 A/cm^2
  terminal current 4.322e-07 A/cm^2
  terminal log slope -0.9576
t = 1 s: ln(t/tau0) 29.934, front 5.334 nm
  emptied depth 5.437 nm
  electron current 2.855e-09 A/cm^2
  terminal current 5.587e-10 A/cm^2
  terminal log slope -0.9672
t = 1000 s: ln(t/tau0) 36.841, front 6.565 nm
  emptied depth 6.667 nm
  electron current 2.855e-12 A/cm^2
  terminal current 6.852e-13 A/cm^2
  terminal log slope -0.9733
half-filled depth at 1 s 5.399 nm
front width 10-90% 0.550 nm
front advance per decade 0.410 nm
total electron charge 0.1602 uC/cm^2
total terminal charge 0.0288 uC/cm^2
charge left after 10 years, tunnelling only 10.8 %
fill 1 s, read 10 s: current / full-fill current 0.0909
Neglected effects, at t = 1 s unless stated:
self-field 0.0298 MV/cm: front 5.348 nm, electron current x 1.0055
mismatch 0.3 V gives field 0.108 MV/cm
  helping: front 5.386 nm, current x 1.0204
  opposing: front 5.284 nm, current x 0.9812
trap above Fermi level: flat 0.50 eV, opposing field 0.442 eV
image force (optical permittivity 4.0): time / 3.18, front + 0.206 nm
energy spread +-0.3 eV: electron current x 1.0051
mass 0.15 m0: front 6.16 nm
mass 0.3 m0: front 4.35 nm
elastic 1D trap model: tau0 1.54e-16 s, front + 1.15 nm
extra 1/x in rate: electron current x 0.968
thermal emission time: 300 K 1.58e+12 s, 358 K 1.31e+08 s
refilling factor at 358 K 9.1e-08
escape time through Al2O3 (offset 0.8 eV) 1.4e+11 s
emptied traps within hopping reach at front 0.32
finished without a failed check
```
